# Microcavity Rabi splitting and its conditions in reflection, transmission and absorption: a program that tests the result

```python
"""Exciton sheet in a planar microcavity: Rabi splitting and observed splittings.

Result under test (atomic units, fields ~ exp(-i w t), cavity tuned to exciton):
    g^2 = 2 pi f_S / (n^2 L_eff),   nominal Rabi splitting = 2 g
    f_S    oscillator strength per area,  n  background index of the cavity
    L_eff  cavity length plus (c/2n) * sum of the mirror phase derivatives
    gamma  exciton amplitude damping;  kappa = kappa1 + kappa2  cavity damping
The distances between extrema of absorption, reflection and transmission, and
their thresholds, are compared with a full layer-by-layer Maxwell solution in
which the exciton is a thin dielectric slab with a Lorentz permittivity.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants, fine_structure
from scipy.integrate import solve_ivp
from scipy.optimize import newton

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10      # angstrom
C = 1.0 / fine_structure                                # speed of light, a.u.

# ---------------- model parameters ----------------
omega0 = 1.5 / HARTREE
n_high, n_low, n_air = 3.5, 3.0, 1.0
wavelength = 2 * np.pi * C / omega0
cavity_length = wavelength / n_high
slab_thickness = 0.2 / BOHR


# ---------------- Maxwell solution for layer stacks ----------------
def stack_matrix(omega, layers):
    """Product of characteristic matrices linking (E, H) left and right."""
    total = np.eye(2, dtype=complex)
    for index, thickness in layers:
        phase = index * omega * thickness / C
        layer = np.empty(np.shape(omega) + (2, 2), complex)
        layer[..., 0, 0] = layer[..., 1, 1] = np.cos(phase)
        layer[..., 0, 1] = -1j * np.sin(phase) / index
        layer[..., 1, 0] = -1j * np.sin(phase) * index
        total = total @ layer
    return total


def amplitudes(matrix, n_in, n_out):
    """Reflection amplitude, transmission amplitude and their denominator."""
    e_field = matrix[..., 0, 0] + n_out * matrix[..., 0, 1]
    h_field = matrix[..., 1, 0] + n_out * matrix[..., 1, 1]
    denominator = n_in * e_field + h_field
    return ((n_in * e_field - h_field) / denominator,
            2 * n_in / denominator, denominator)


def mirror(pairs):
    """Quarter-wave layers listed from the cavity outwards."""
    return [(n_low, wavelength / (4 * n_low)),
            (n_high, wavelength / (4 * n_high))] * pairs


def exciton_slab(omega, f_area, gamma):
    lorentz = f_area / (omega0**2 - omega**2 - 2j * gamma * omega)
    eps = n_high**2 + 4 * np.pi * lorentz / slab_thickness
    return (np.sqrt(eps + 0j), slab_thickness)


def full_cavity(omega, f_area, gamma, pairs):
    spacer = (n_high, (cavity_length - slab_thickness) / 2)
    layers = (mirror(pairs[0])[::-1] + [spacer]
              + [exciton_slab(omega, f_area, gamma)] + [spacer]
              + mirror(pairs[1]))
    return amplitudes(stack_matrix(omega, layers), n_air, n_air)


def stack_spectra(x, f_area, gamma, pairs):
    r, t, _ = full_cavity(omega0 + x, f_area, gamma, pairs)
    refl, trans = abs(r)**2, abs(t)**2
    return {"A": 1 - refl - trans, "R": refl, "T": trans}


def peak_splitting(x, signal):
    """Number of interior maxima and distance of the outermost two."""
    i = np.where((signal[1:-1] > signal[:-2]) & (signal[1:-1] > signal[2:]))[0] + 1
    left, mid, right = signal[i - 1], signal[i], signal[i + 1]
    places = x[i] + 0.5 * (x[1] - x[0]) * (left - right) / (left - 2 * mid + right)
    return len(i), places[-1] - places[0]


def observed(f_area, gamma, pairs, span):
    x = np.linspace(-span, span, 801)
    s = stack_spectra(x, f_area, gamma, pairs)
    return {"A": peak_splitting(x, s["A"]), "R": peak_splitting(x, -s["R"]),
            "T": peak_splitting(x, s["T"])}


# ---------------- quantities entering the derived formulas ----------------
def mirror_data(pairs):
    """Transmission and phase derivative seen from inside the cavity."""
    step = 1e-5 * omega0
    w = omega0 + np.array([-step, 0.0, step])
    r = amplitudes(stack_matrix(w, mirror(pairs)), n_high, n_air)[0]
    return 1 - abs(r[1])**2, np.angle(r[2] / r[0]) / (2 * step)


def cavity_data(pairs):
    (t1, p1), (t2, p2) = mirror_data(pairs[0]), mirror_data(pairs[1])
    l_eff = cavity_length + C * (p1 + p2) / (2 * n_high)
    tau = n_high * l_eff / C
    return l_eff, t1 / (4 * tau), t2 / (4 * tau)


def derived_squares(g2, gamma, k1, k2):
    """Squared half-splittings; a negative value means no splitting."""
    k = k1 + k2
    p, q = k**2 + gamma**2 - 2 * g2, (g2 + k * gamma)**2
    b = gamma**2 + gamma * g2 / k2
    return {"A": g2 - (k**2 + gamma**2) / 2,
            "R": np.sqrt(b**2 - b * p + q) - b,
            "T": np.sqrt(g2**2 + 2 * g2 * gamma * (k + gamma)) - gamma**2}


# ---------------- test: susceptibility from a driven two-level system --------
gap, drive, dipole, field = 1.0, 0.6, 0.3, 1e-3
beat = 2 * np.pi / 0.2
ramp = 10 * beat


def schroedinger(t, c):
    envelope = np.sin(0.5 * np.pi * min(t / ramp, 1.0))**2
    v = -dipole * field * envelope * np.cos(drive * t)
    return [-1j * v * c[1], -1j * (v * c[0] + gap * c[1])]


times = ramp + np.linspace(0, 2 * beat, 800, endpoint=False)
run = solve_ivp(schroedinger, (0, ramp + 2 * beat), [1 + 0j, 0j],
                t_eval=times, rtol=1e-8, atol=1e-11, max_step=1.0)
moment = 2 * dipole * np.real(np.conj(run.y[0]) * run.y[1])
response = 2 * np.mean(moment * np.cos(drive * times)) / field
strength = 2 * gap * dipole**2
assert abs(response / (strength / (gap**2 - drive**2)) - 1) < 2e-3

# ---------------- test: radiative rate of the free sheet ----------------
f_main = 5e-4 * BOHR**2
gamma_free = 1e-4 / HARTREE
gamma_rad = np.pi * f_main / (n_high * C)
r_free = amplitudes(stack_matrix(np.array(omega0),
                    [exciton_slab(omega0, f_main, gamma_free)]), n_high, n_high)[0]
R_free = float(abs(r_free)**2)
R_free_formula = (gamma_rad / (gamma_rad + gamma_free))**2
assert abs(R_free / R_free_formula - 1) < 5e-3

# ---------------- test: closed reflection form for equal mirrors -------------
G, y, k = sp.symbols("G y k", positive=True)            # G = g^2, y = gamma
b_sym = y**2 + 2 * y * G / k
radicand = b_sym**2 - b_sym * (k**2 + y**2 - 2 * G) + (G + k * y)**2
closed = G**2 * (1 + 2 * y / k)**2 + 2 * G * y**2 * (1 + y / k)
assert sp.simplify(radicand - closed) == 0

# ---------------- printed inputs and cavity data ----------------
l_eff, k1, k2 = cavity_data((15, 15))
g_main = np.sqrt(2 * np.pi * f_main / (n_high**2 * l_eff))
print(f"exciton and cavity energy: {omega0 * HARTREE:.3f} eV")
print(f"indices high, low, outside: {n_high} {n_low} {n_air}")
print(f"vacuum wavelength: {wavelength * BOHR:.1f} angstrom")
print(f"cavity length L_c: {cavity_length * BOHR:.1f} angstrom")
print(f"effective length L_eff, 15+15 pairs: {l_eff * BOHR:.1f} angstrom")
print(f"transmission of one 15-pair mirror: {mirror_data(15)[0]:.5f}")
print(f"main f_S: {f_main / BOHR**2:.2e} per square angstrom")
print(f"squared dipole per area f_S/(2 w0): {f_main / (2 * omega0):.3e} (a.u.)")
print(f"free-sheet radiative rate Gamma0: {gamma_rad * HARTREE:.3e} eV")
print(f"free-sheet test damping: {gamma_free * HARTREE:.1e} eV")
print(f"free-sheet peak R, slab and formula: {R_free:.5f} {R_free_formula:.5f}")
print(f"main coupling g: {g_main * HARTREE:.6f} eV")
print(f"main nominal splitting 2g: {2 * g_main * HARTREE:.6f} eV"
      f" = {2 * g_main:.4e} hartree")

# ---------------- tests: spectra, splittings and poles ----------------
cases = [("strong narrow", 5e-4, 0.0005, (15, 15)),
         ("broad", 5e-4, 0.0026, (15, 15)),
         ("weak narrow", 2.5e-6, 0.00002, (15, 15)),
         ("unequal mirrors", 5e-4, 0.0005, (15, 20))]
split_pattern = {}
for name, f_angstrom, gamma_ev, pairs in cases:
    f_area, gamma = f_angstrom * BOHR**2, gamma_ev / HARTREE
    length, k1, k2 = cavity_data(pairs)
    kappa = k1 + k2
    g2 = 2 * np.pi * f_area / (n_high**2 * length)
    g = np.sqrt(g2)

    # whole spectra; 0.03 covers the first-order expansion in mirror loss
    x = np.linspace(-4 * g, 4 * g, 801)
    actual = stack_spectra(x, f_area, gamma, pairs)
    det2 = abs((x + 1j * kappa) * (x + 1j * gamma) - g2)**2
    trans = 4 * k1 * k2 * (x**2 + gamma**2) / det2
    absorb = 4 * k1 * gamma * g2 / det2
    model = {"A": absorb, "T": trans, "R": 1 - absorb - trans}
    deviation = max(np.max(abs(actual[s] - model[s])) for s in "ART")
    assert deviation < 0.03, (name, deviation)

    # positions of extrema; the expansion error enters the squared splitting
    squares = derived_squares(g2, gamma, k1, k2)
    seen = observed(f_area, gamma, pairs, 4 * g)
    scale = g2 + kappa**2 + gamma**2
    for s in "ART":
        assert seen[s][0] == (2 if squares[s] > 0 else 1), (name, s, seen[s])
        error = abs(seen[s][1]**2 / 4 - max(squares[s], 0.0))
        assert error < 0.005 * scale, (name, s, error / scale)
    assert seen["A"][1] <= seen["R"][1] + 1e-3 * g
    assert seen["R"][1] <= seen["T"][1] + 1e-3 * g
    split_pattern[name] = [seen[s][0] == 2 for s in "ART"]

    # complex resonances of the full stack
    root = np.sqrt(g2 - (kappa - gamma)**2 / 4 + 0j)
    found = []
    for sign in (1, -1):
        guess = -0.5j * (kappa + gamma) + sign * root

        def outgoing(z):
            return full_cavity(omega0 + z * g, f_area, gamma, pairs)[2]

        z = newton(outgoing, 1.05 * guess / g, x1=1.03 * guess / g,
                   tol=1e-9, maxiter=100)
        assert abs(z * g - guess) < 0.01 * (kappa + gamma + g), (name, z * g, guess)
        found.append(z * g)
    pole_formula = 2 * root.real
    pole_stack = abs((found[0] - found[1]).real)

    print(f"CASE {name}: pairs {pairs[0]}+{pairs[1]},"
          f" f_S {f_angstrom:.1e} per square angstrom")
    print(f"  gamma {gamma_ev:.5f}, kappa {kappa * HARTREE:.6f},"
          f" 2g {2 * g * HARTREE:.6f} eV")
    derived = [2 * np.sqrt(max(squares[s], 0.0)) * HARTREE for s in "ART"]
    stack = [seen[s][1] * HARTREE if seen[s][0] == 2 else 0.0 for s in "ART"]
    print("  formula A, R, T, poles: " + " ".join(f"{v:.6f}" for v in derived)
          + f" {pole_formula * HARTREE:.6f} eV")
    print("  stack   A, R, T, poles: " + " ".join(f"{v:.6f}" for v in stack)
          + f" {pole_stack * HARTREE:.6f} eV")
    print(f"  largest deviation of the spectra: {deviation:.4f}")

assert split_pattern["strong narrow"] == [True, True, True]
assert split_pattern["broad"] == [False, False, True]
assert split_pattern["weak narrow"] == [False, True, True]

# ---------------- tests: critical oscillator strengths ----------------
l_eff, k1, k2 = cavity_data((15, 15))
kappa, gamma = k1 + k2, 0.0026 / HARTREE
ratio = gamma / kappa
critical = {
    "A": (kappa**2 + gamma**2) / 2,
    "R": gamma**2 * (ratio - 1 + np.sqrt(ratio**2 + 2 * ratio + 2)) / (1 + 4 * ratio),
    "T": gamma * (np.sqrt((kappa + gamma)**2 + gamma**2) - kappa - gamma)}
print(f"THRESHOLDS at gamma {gamma * HARTREE:.4f} eV, 15+15 pairs")
for s, label in (("A", "absorption"), ("R", "reflection"), ("T", "transmission")):
    f_critical = critical[s] * n_high**2 * l_eff / (2 * np.pi)
    span = 4 * np.sqrt(critical[s])
    below = observed(0.85 * f_critical, gamma, (15, 15), span)[s][0]
    above = observed(1.15 * f_critical, gamma, (15, 15), span)[s][0]
    assert (below, above) == (1, 2), (s, below, above)
    print(f"  {label}: g {np.sqrt(critical[s]) * HARTREE:.6f} eV,"
          f" f_S {f_critical / BOHR**2:.3e} per square angstrom")
    print(f"    extrema at 0.85 and 1.15 of this f_S: {below} {above}")
print(f"  poles: g {abs(kappa - gamma) / 2 * HARTREE:.6f} eV")

print("finished without a failed check")
```

Printed output:

```
exciton and cavity energy: 1.500 eV
indices high, low, outside: 3.5 3.0 1.0
vacuum wavelength: 8265.6 angstrom
cavity length L_c: 2361.6 angstrom
effective length L_eff, 15+15 pairs: 9370.4 angstrom
transmission of one 15-pair mirror: 0.01115
main f_S: 5.00e-04 per square angstrom
squared dipole per area f_S/(2 w0): 1.270e-03 (a.u.)
free-sheet radiative rate Gamma0: 2.496e-05 eV
free-sheet test damping: 1.0e-04 eV
free-sheet peak R, slab and formula: 0.03989 0.03989
main coupling g: 0.001733 eV
main nominal splitting 2g: 0.003466 eV = 1.2737e-04 hartree
CASE strong narrow: pairs 15+15, f_S 5.0e-04 per square angstrom
  gamma 0.00050, kappa 0.000335, 2g 0.003466 eV
  formula A, R, T, poles: 0.003360 0.003411 0.003547 0.003462 eV
  stack   A, R, T, poles: 0.003359 0.003411 0.003548 0.003462 eV
  largest deviation of the spectra: 0.0026
CASE broad: pairs 15+15, f_S 5.0e-04 per square angstrom
  gamma 0.00260, kappa 0.000335, 2g 0.003466 eV
  formula A, R, T, poles: 0.000000 0.000000 0.001608 0.002624 eV
  stack   A, R, T, poles: 0.000000 0.000000 0.001616 0.002625 eV
  largest deviation of the spectra: 0.0016
CASE weak narrow: pairs 15+15, f_S 2.5e-06 per square angstrom
  gamma 0.00002, kappa 0.000335, 2g 0.000245 eV
  formula A, R, T, poles: 0.000000 0.000245 0.000287 0.000000 eV
  stack   A, R, T, poles: 0.000000 0.000245 0.000287 0.000000 eV
  largest deviation of the spectra: 0.0028
CASE unequal mirrors: pairs 15+20, f_S 5.0e-04 per square angstrom
  gamma 0.00050, kappa 0.000203, 2g 0.003460 eV
  formula A, R, T, poles: 0.003375 0.003385 0.003508 0.003448 eV
  stack   A, R, T, poles: 0.003375 0.003384 0.003508 0.003447 eV
  largest deviation of the spectra: 0.0030
THRESHOLDS at gamma 0.0026 eV, 15+15 pairs
  absorption: g 0.001854 eV, f_S 5.721e-04 per square angstrom
    extrema at 0.85 and 1.15 of this f_S: 1 2
  reflection: g 0.001813 eV, f_S 5.472e-04 per square angstrom
    extrema at 0.85 and 1.15 of this f_S: 1 2
  transmission: g 0.001601 eV, f_S 4.268e-04 per square angstrom
    extrema at 0.85 and 1.15 of this f_S: 1 2
  poles: g 0.001132 eV
finished without a failed check
```
